# Electrode Potential from the Work Function of a Solvated Slab

**The situation.** A metal slab M is covered on one side by a film of aqueous solution, and beyond the film lies vacuum. An atomistic calculation gives the work function

\[
W=4.80\ \mathrm{eV},
\]

the energy needed to take an electron from the Fermi level of the slab to rest in the vacuum just outside the free surface of the solution. The absolute potential of the standard hydrogen electrode, referred to the same kind of vacuum level, is given as \(U_{\rm abs}=4.44\ \mathrm{V}\).

**Conventions.** The elementary charge \(e\) is positive, so an electron at electrostatic potential \(\phi\) has the electrostatic energy \(-e\phi\). The mean inner potentials of metal and solution are \(\phi_M\) and \(\phi_S\), and the potential just outside the solution is \(\psi\). The chemical potential \(\mu_M\) of the electrons is counted from the mean electrostatic energy inside the metal. It is a bulk property, and the Fermi level is

\[
\varepsilon_M=\mu_M-e\phi_M .
\]

The surface potential of the solution is \(\chi=\phi_S-\psi\). The film is thick enough to have a bulk-like interior, and all potentials are averages over the configurations of the solvent.

## Part (a): the work function and its vacuum level

**Question.** Express \(W\) through the potentials and \(\mu_M\), and separate the contribution of the metal–solution interface from that of the solution surface. Which vacuum level must be used if the two sides of the slab differ, and why must the cell be neutral?

**Answer.** An electron at rest just outside the solution has energy \(-e\psi\). The work function is this energy minus the Fermi level:

\[
W=-e\psi-(\mu_M-e\phi_M)=e(\phi_M-\psi)-\mu_M .
\]

Adding and subtracting \(\phi_S\) in the bracket gives \(\phi_M-\psi=(\phi_M-\phi_S)+(\phi_S-\psi)\), and hence

\[
W=e(\phi_M-\phi_S)+e\chi-\mu_M. \tag{1}
\]

The first term belongs to the interface, the second to the free surface of the solution, and the third to the bulk metal.

The vacuum level must be read on the solution side, because \(\psi\) was defined there. The level on the bare side is in general different. To see this, average the charge density \(\rho\) over planes parallel to the slab and use Poisson's equation, \(\phi''=-\rho/\varepsilon_0\). Let \(z_1\) and \(z_2\) lie in the left and right vacuum, where the field vanishes. Integration by parts gives

\[
\int_{z_1}^{z_2} z\phi''\,dz=\bigl[z\phi'\bigr]_{z_1}^{z_2}-\int_{z_1}^{z_2}\phi'\,dz
=-\bigl[\phi(z_2)-\phi(z_1)\bigr].
\]

By Poisson's equation the left side is also \(-p/\varepsilon_0\), where \(p=\int z\rho\,dz\) is the dipole moment per area. Therefore

\[
\phi(z_2)-\phi(z_1)=\frac{p}{\varepsilon_0}. \tag{2}
\]

A neutral slab with a net dipole thus has two vacuum levels, and using the wrong one changes the work function by \(e|p|/\varepsilon_0\) in magnitude. In a periodic calculation the potential must also return to its initial value after one period. A net dipole then produces an artificial field in the vacuum, unless a compensating dipole layer is placed there or the periodicity along the normal is removed.

Neutrality is needed for a flat vacuum potential on both sides. Integrating Poisson's equation once gives

\[
\phi'(z_2)-\phi'(z_1)=-\frac{\sigma_{\rm net}}{\varepsilon_0},
\]

with \(\sigma_{\rm net}\) the total charge per area. If it is not zero, the field cannot vanish on both sides. The metal itself may carry charge, provided that ions in the solution balance it.

## Part (b): what a voltmeter measures

**Question.** The electrode M and a reference electrode R dip into the same solution. Derive the cell voltage in terms of two work functions. Then show, for a hydrogen reference, that the choice of the metal R does not matter.

**Answer.** A voltmeter that draws negligible current compares the Fermi levels of its terminals. If the terminals are of the same metal, their chemical potentials are equal, and the difference of Fermi levels is purely electrostatic. We therefore attach to R a wire M′ made of metal M. The cell is M | solution | R | M′, and its voltage is

\[
U=\phi_M-\phi_{M'} .
\]

Electrons can pass between R and M′, and they do so until the Fermi levels agree:

\[
\mu_R-e\phi_R=\mu_M-e\phi_{M'} .
\]

Solving for the potential of the wire gives

\[
e\phi_{M'}=e\phi_R+\mu_M-\mu_R. \tag{3}
\]

Inserting this into \(eU=e\phi_M-e\phi_{M'}\), we find

\[
eU=e\phi_M-e\phi_R-\mu_M+\mu_R
=(e\phi_M-\mu_M)-(e\phi_R-\mu_R).
\]

Now subtract \(e\psi\) from each bracket, which leaves the difference unchanged. By part (a) the brackets become the work functions of the two electrodes through the same solution surface:

\[
eU=W_M-W_R. \tag{4}
\]

The surface potential \(\chi\) occurs in both work functions and cancels. This is as it should be, since the closed cell contains no surface between solution and vacuum.

For the hydrogen electrode the reaction \(\mathrm{H^+}+e^-\rightleftharpoons\tfrac12\mathrm{H_2}\) is in equilibrium. Per particle, and with the electrostatic energy of the proton written separately, this means

\[
\mu_{\mathrm{H^+}}+e\phi_S+\varepsilon_R=\tfrac12\mu_{\mathrm{H_2}} .
\]

The Fermi level of R is therefore \(\varepsilon_R=\tfrac12\mu_{\mathrm{H_2}}-\mu_{\mathrm{H^+}}-e\phi_S\), and its work function is

\[
W_R=-e\psi-\varepsilon_R=e\chi+\mu_{\mathrm{H^+}}-\tfrac12\mu_{\mathrm{H_2}}. \tag{5}
\]

No property of the metal R remains. Under standard conditions this work function defines the absolute potential, \(W_R=eU_{\rm abs}\). Equation (5) also shows that \(U_{\rm abs}\), referred to the vacuum outside the solution, contains \(\chi\).

In practice the standard electrode may stand in a different solution from M. The result then holds if the potential across the liquid junction is negligible and if both solutions have the same surface potential.

## Part (c): the conversion

**Question.** Convert the computed work function to the standard hydrogen scale. State the direction in which electrons would move if M were connected to the hydrogen electrode, and discuss the sensitivity to errors.

**Answer.** With \(W_M=W\) and \(W_R=eU_{\rm abs}\), equation (4) becomes

\[
U=\frac{W}{e}-U_{\rm abs}. \tag{6}
\]

An energy of 4.80 eV divided by one elementary charge is 4.80 V. Hence

\[
U=4.80\ \mathrm{V}-4.44\ \mathrm{V}=+0.36\ \mathrm{V}
\]

versus the standard hydrogen electrode, or +360 mV.

The sign can be checked with the Fermi levels. A larger work function means a lower Fermi level, and \(\varepsilon_M-\varepsilon_R=-(W_M-W_R)=-0.36\ \mathrm{eV}\). Electrons lose energy on going from the hydrogen electrode to M, so a wire between the two would at first carry electrons towards M. This is the behaviour of an electrode with a positive potential. For \(W=eU_{\rm abs}\) the levels coincide and \(U=0\); for a smaller work function \(U\) is negative.

Small errors enter as

\[
\delta U=\frac{\delta W}{e}-\delta U_{\rm abs}.
\]

If the two errors are uncorrelated, squaring and averaging removes the cross term, and the standard errors obey \(s_U^2=(s_W/e)^2+s_{\rm abs}^2\). Because \(U\) is a difference between two larger numbers, its relative error can be considerable. An error of 1% in \(W\) is 0.048 eV. It changes \(U\) by 0.048 V, which is about 13% of 0.36 V. The two decimals above express the arithmetic of the given data; they do not establish the accuracy of the electronic-structure method or of the solvent sampling.

## Part (d): following the potential around a cell

**Question.** Consider a model cell with these round parameters, which describe no particular material:

- slab metal: \(\mu_M=-2.00\) eV and \(\phi_M-\phi_S=2.65\) V;
- reference metal: \(\mu_R=-3.00\) eV and \(\phi_R-\phi_S=1.29\) V;
- solution surface: \(\chi=0.15\) V.

Find both work functions. Then find the voltage of the closed cell without using any vacuum level. Repeat the second calculation for a reference metal with \(\mu_R=-2.50\) eV and \(\phi_R-\phi_S=1.79\) V.

**Answer.** Equation (1) gives

\[
W_M=2.65+0.15+2.00=4.80\ \mathrm{eV},
\]
\[
W_R=1.29+0.15+3.00=4.44\ \mathrm{eV}.
\]

The parameters were chosen to reproduce the two levels of the exercise. They illustrate the relation between work functions and voltage, but give no independent support for the value 4.44 V.

For the closed cell, set \(\phi_M=0\). Crossing into the solution and then into R gives

\[
\phi_S=0-2.65=-2.65\ \mathrm{V},\qquad
\phi_R=-2.65+1.29=-1.36\ \mathrm{V}.
\]

At the contact between R and the wire, equation (3) requires the step

\[
\phi_{M'}-\phi_R=\frac{\mu_M-\mu_R}{e}=-2.00+3.00=1.00\ \mathrm{V}.
\]

Thus \(\phi_{M'}=-1.36+1.00=-0.36\) V, and

\[
U=\phi_M-\phi_{M'}=0-(-0.36)=0.36\ \mathrm{V}.
\]

The difference of inner potentials between the two electrodes, \(\phi_M-\phi_R=1.36\) V, is not the cell voltage. It omits the contact step of 1.00 V between unlike metals.

With the second reference metal, \(\phi_R=-2.65+1.79=-0.86\) V. The contact step is \(-2.00+2.50=0.50\) V, so again \(\phi_{M'}=-0.36\) V and \(U=0.36\) V. The change of metal has moved 0.50 V from the contact to the interface with the solution. Their sum is unchanged because \(W_R\) is unchanged, as equation (5) requires for a hydrogen electrode.

The numerical output treats the same cell by solving Poisson's equation, with each interface represented by two smooth sheets of opposite charge. If the sheets carry \(\pm\sigma_c\) per area at a separation \(d\), their dipole moment per area is \(\sigma_c d\), and equation (2) gives a step \(\sigma_c d/\varepsilon_0\). The contact charge is varied until the Fermi levels of R and M′ agree. Its value depends on the chosen \(d\), whereas the voltage depends on the step. Equation (4) was also tested on 20 cells with random parameters. The voltage of the closed cell and the difference of work functions disagreed by no more than about \(4\times10^{-12}\) V.

## Part (e): an energy zero inside the solution

**Question.** Some calculations set the electrostatic potential to zero in the bulk solution and report the energy \(W_{\rm in}\) from the Fermi level to that zero. What happens if \(U_{\rm abs}\) is subtracted from \(W_{\rm in}/e\)? Find the correct reference, and extend the result to a calculated solution surface whose surface potential is itself in error. Use the model of part (d) for numbers.

**Answer.** The energy of an electron at the chosen zero is \(-e\phi_S\). Therefore

\[
W_{\rm in}=-e\phi_S-(\mu_M-e\phi_M)
=e(\phi_M-\phi_S)-\mu_M=W-e\chi ,
\]

where the last step uses equation (1). Subtracting the vacuum-based reference gives

\[
\frac{W_{\rm in}}{e}-U_{\rm abs}
=\frac{W}{e}-\chi-U_{\rm abs}=U-\chi .
\]

The result is wrong by \(-\chi\). In the model, \(W_{\rm in}=4.80-0.15=4.65\) eV, and the mixed calculation gives \(4.65-4.44=0.21\) V instead of 0.36 V.

The remedy is to refer both electrodes to the same level. The hydrogen electrode, measured to the interior of the solution, has the reference \(U_{\rm abs}-\chi\), so that

\[
U=\frac{W_{\rm in}}{e}-(U_{\rm abs}-\chi).
\]

With the model numbers the reference is \(4.44-0.15=4.29\) V, and \(U=4.65-4.29=0.36\) V. The value 4.29 V belongs to this model and cannot be carried over to another calculation. The mean inner potential \(\phi_S\) depends on how the charge inside the solvent molecules is represented. The value of \(\chi\) must therefore belong to the same representation and to a correctly described free surface. Alternatively, the reference can be calibrated within the solvent description used.

An explicit film can have a related error. Let its surface potential be \(\chi_c\), while the value contained in \(U_{\rm abs}\) is \(\chi_a\), both with the same definition of \(\phi_S\). Their difference then comes from the free surface itself. A mere change in how the charge inside the molecules is represented would shift \(\chi\) and \(\phi_M-\phi_S\) by opposite amounts and leave \(W\) unchanged. If the film is thick enough for its outer surface not to disturb the metal–solution interface, the estimate is

\[
U_{\rm est}=(\phi_M-\phi_S)+\chi_c-\frac{\mu_M}{e}-U_{\rm abs}.
\]

The consistent result has \(\chi_a\) in place of \(\chi_c\). Subtracting the two expressions leaves

\[
U_{\rm est}-U=\chi_c-\chi_a .
\]

An energy zero inside the solution is the special case \(\chi_c=0\). The formula also shows why a correct metal–solution interface does not by itself guarantee a correct potential: the remote surface of the film enters the estimate as well.

## Part (f): the charge to which the potential belongs

**Question.** Suppose that the metal in the calculation carried no net charge and that no adsorbate exchanges charge with it. Interpret the potential found in part (c). Using a constant interfacial capacitance \(C\) per area, find the charge on the metal at another potential. What charge would M acquire if it were short-circuited to the hydrogen electrode and no electrode reaction took place on M?

**Answer.** The potential is then the potential of zero charge predicted by this calculation, \(U_0=+0.36\) V. It is not an equilibrium potential of some reaction at M, since no such equilibrium was imposed.

Let the metal carry a charge \(\sigma\) per area, balanced by ions in the solution. A positive charge raises the inner potential of the metal relative to the solution. With constant capacitance,

\[
\phi_M-\phi_S=(\phi_M-\phi_S)_0+\frac{\sigma}{C},
\]

where the subscript 0 denotes the uncharged metal. The bulk quantity \(\mu_M\) is unchanged, and so is \(\chi\) if the balancing ions stay near the metal. Equation (1) then gives

\[
W=W_0+\frac{e\sigma}{C},
\]

and equation (6) gives

\[
U=U_0+\frac{\sigma}{C},\qquad \sigma=C(U-U_0).
\]

Charging the slab thus changes its work function and its electrode potential together, while the conversion formula stays the same. If the computed slab had already carried a charge \(\sigma\), the value +0.36 V would be the potential at that charge, and the potential of zero charge would be \(0.36\ \mathrm{V}-\sigma/C\).

A short circuit to the hydrogen electrode brings M to \(U=0\). Its charge is then

\[
\sigma=-CU_0=-C\,(0.36\ \mathrm{V}).
\]

The charge is negative, in agreement with part (c): electrons flow to M until the Fermi levels are equal. If a reaction at M can consume them, the current may continue, and the capacitor description no longer gives the final state. It also fails when \(C\) varies appreciably over the interval. One must then integrate \(d\sigma=C(U)\,dU\) from \(U_0\) to the desired potential, or compute the slab at several charges and convert each work function with equation (6).

## Table of computed values

```
CONVERSION
Work function of solvated slab: 4.80 eV
Absolute potential of hydrogen reference: 4.44 V
Potential versus standard hydrogen: +0.36 V
The same potential: +360 mV
MODEL INPUTS
mu of slab metal M: -2.00 eV
phi_M - phi_S: 2.65 V
mu of reference metal R: -3.00 eV
phi_R - phi_S: 1.29 V
Solvent surface potential chi: 0.15 V
HALF-CELLS ENDING IN VACUUM
Work function of M from Poisson profile: 4.8000 eV
Work function of R from Poisson profile: 4.4400 eV
CLOSED CELL WITHOUT VACUUM (phi_M = 0)
phi in solution: -2.6500 V
phi in R: -1.3600 V
phi in wire M': -0.3600 V
Contact step phi_M' - phi_R: 1.0000 V
Contact layer charge: 0.0885 C/m^2
Voltage phi_M - phi_M': 0.3600 V
Fermi level of M minus that of R: -0.3600 eV
Largest mismatch, 20 random cells: 4.3e-12 V
OTHER REFERENCE METAL, SAME WORK FUNCTION
mu of other reference metal: -2.50 eV
Its phi_R - phi_S: 1.79 V
Its contact step phi_M' - phi_R: 0.5000 V
Voltage with it: 0.3600 V
ENERGY ZERO IN THE BULK SOLUTION
Removal energy of M to solution level: 4.6500 eV
Removal energy of R to solution level: 4.2900 eV
Wrong result with vacuum-scale reference: 0.2100 V
Error of that result: -0.1500 V
Result with matching reference: 0.3600 V
```
